# Locating an oxide breakdown spot from source and drain currents

## The problem

The gate oxide of an n-channel silicon transistor has broken down at one small spot. The gate is positive and the transistor is in inversion, so a conducting electron layer joins source to drain under the oxide. Source and drain are held at the same potential, taken as zero. A steady current enters the channel through the spot; 30 µA of it leaves at the source and 10 µA at the drain.

(a) How far from the source is the spot, as a fraction of the channel length?

(b) Does the answer survive when the channel is not ohmic and the current spreads from a point?

(c) Which neglected effects move the answer most?

Use a model transistor with channel length \(L=1000\) nm, width \(W=1000\) nm, 2.0 nm of SiO\(_2\) with relative permittivity \(\kappa=3.9\), mobility \(\mu=200\) cm²/Vs, gate voltage 1.4 V and gate overdrive (gate voltage minus threshold) \(V_{ov}=1.0\) V.

**Conventions.** The source edge is at \(x=0\) and the drain edge at \(x=L\); the spot is at \(x_0\). Currents are conventional currents: \(I\) enters at the spot, and \(I_s\) and \(I_d\) leave at source and drain, all counted positive. Electrons move the opposite way. Current passing from the spot directly into the substrate is not part of \(I\), so \(I=I_s+I_d\). The algebra is in atomic units, in which the oxide capacitance per area is \(C=\kappa/(4\pi t)\) for thickness \(t\). Numbers are in engineering units.

## A first estimate by scaling

Treat the channel as a uniform resistive strip. The resistance of a piece is proportional to its length, so the two paths from the spot have resistances proportional to \(x_0\) and \(L-x_0\). Both paths start at the potential of the spot and end at zero, so the voltage drops are equal:

\[
I_s x_0 = I_d (L-x_0).
\]

Moving the term \(-I_dx_0\) to the left gives \((I_s+I_d)x_0=I_dL\), or

\[
\frac{x_0}{L}=\frac{I_d}{I_s+I_d}=\frac{10}{30+10}=\frac14 .
\]

The spot is estimated to lie 250 nm from the source. The drain current stands in the numerator because a spot near the source sends little current to the drain.

The voltage can be estimated too. For the given oxide \(C=1.727\) µF/cm², and the sheet conductance at zero channel potential is

\[
g_0=\mu C V_{ov}=345\ \text{µS}.
\]

The whole channel has resistance \(R=L/(Wg_0)=2896\ \Omega\). A quarter of it carries 30 µA, so the spot potential is about

\[
30\ \text{µA}\times\frac{2896\ \Omega}{4}=21.7\ \text{mV}.
\]

This is small beside the overdrive of 1 V, which makes the ohmic picture plausible. Two doubts remain. The rise in potential removes electrons from the channel, most strongly near the spot, so the conductance is not uniform. And the current spreads from a point in a sheet as wide as it is long, instead of flowing evenly along a strip.

## The exact solution of the sheet model

### Removing the nonlinearity

Let \(V(x,y)\) be the local channel potential, defined as the electron quasi-Fermi potential expressed as a voltage. Its gradient drives drift and diffusion together. Assume that the sheet conductance \(g\) depends on \(V\) alone, not on position or field. The current per unit width is then

\[
\mathbf J=-g(V)\,\nabla V .
\]

In strong inversion the electron charge per area has magnitude \(C(V_{ov}-V)\), which gives \(g(V)=\mu C(V_{ov}-V)\). Define

\[
F(V)=\int_0^V g(V')\,dV'=\mu C\left(V_{ov}V-\frac{V^2}{2}\right).
\]

By the chain rule \(\nabla F=g(V)\nabla V\), hence \(\mathbf J=-\nabla F\). In terms of \(F\) the current law is linear, although it is not linear in \(V\).

In the strip this settles the first doubt. On the source side \(F\) rises from 0 to its value \(F_0\) at the spot over the distance \(x_0\), at the constant rate \(I_s/W\). On the drain side it falls back to 0 over \(L-x_0\) at the rate \(I_d/W\). Thus

\[
I_sx_0=WF_0=I_d(L-x_0).
\]

The value \(F_0\) contains all the nonlinearity, and it is common to both sides. The estimate is unchanged.

### A point spot in a sheet

Now let the spot be at \((x_0,y_0)\). Current is conserved except at the spot, where \(I\) enters, so \(\nabla\cdot\mathbf J=I\,\delta(\mathbf r-\mathbf r_0)\). With \(\mathbf J=-\nabla F\),

\[
\nabla^2F=-I\,\delta(\mathbf r-\mathbf r_0).
\]

No current crosses the side edges, so the normal derivative of \(F\) vanishes there. Let the contacts have uniform potentials \(V_s\) and \(V_d\), kept general for later use.

Finding \(F\) everywhere is unnecessary. Take the weight \(w=x/L\), which is 0 at the source and 1 at the drain, satisfies \(\nabla^2w=0\), and has no normal slope at the side edges. Green's identity over the sheet reads

\[
\int\left(w\nabla^2F-F\nabla^2w\right)dA=\oint\left(w\,\partial_nF-F\,\partial_nw\right)d\ell ,
\]

where \(\partial_n\) is the outward normal derivative. The left side is \(-Ix_0/L\), since the delta function picks out \(w\) at the spot. The boundary terms are as follows.

- Drain: \(w=1\) and \(\partial_nF=\partial_xF=-J_x\), which integrates to \(-I_d\). Also \(\partial_nw=1/L\), giving \(-WF(V_d)/L\).
- Source: \(w=0\), so the first term vanishes. The outward normal points along \(-x\), so \(\partial_nw=-1/L\), giving \(+WF(V_s)/L\).
- Side edges: both normal derivatives vanish, so there is no contribution.

Collecting these terms and changing the overall sign,

\[
I_d=I\,\frac{x_0}{L}+\frac WL\left[F(V_s)-F(V_d)\right].
\]

With equal contact potentials the bracket vanishes, and

\[
\boxed{\frac{x_0}{L}=\frac{I_d}{I_s+I_d}}
\]

The coordinate \(y_0\) has dropped out. As long as \(g\) depends on \(V\) alone, the currents fix the distance along the channel but carry no information about the position across it.

A spot of finite size is covered as well. If the current enters with density \(s(\mathbf r)\), whose integral is \(I\), the left side of Green's identity becomes \(-\int s\,x\,dA/L\). The formula then gives the current-weighted mean of \(x\) over the spot.

As a numerical check, the sheet was replaced by a network of resistors on a 25 nm mesh, each with a conductance set by the mean potential of its two ends, and solved from Ohm's law and current conservation. With 40 µA entering at mid-width, 250 nm from the source, the network delivered 30.0000 µA to the source and 10.0000 µA to the drain. The agreement is exact to the digits shown because, for a \(g\) linear in \(V\), this choice makes each link's current proportional to the difference of \(F\) between its ends, so the network obeys a discrete form of the same identity.

### The potential at the spot

Average \(F\) over the width and call the result \(\bar F(x)\). No current leaves through the side edges, so between source and spot the total current \(I_s\) crosses every section and \(W\,d\bar F/dx=I_s\). With \(\bar F(0)=0\),

\[
\bar F(x_0)=\frac{I_sx_0}{W}=30\ \text{µA}\times0.25=7.5\ \text{µA}.
\]

The potential \(V_0\) that corresponds to this value of \(F\) obeys \(V_0-V_0^2/(2V_{ov})=\bar F/g_0=21.7\) mV. The root that vanishes with the current is

\[
V_0=V_{ov}\left[1-\sqrt{1-\frac{2\bar F}{g_0V_{ov}}}\right]=22.0\ \text{mV}.
\]

Close to the spot the potential is higher. For a spot away from the side edges the current there spreads evenly in all directions, so \(J=I/(2\pi r)\) at distance \(r\), and integrating \(dF/dr=-J\) gives \(F=-(I/2\pi)\ln r+\text{const}\). Each tenfold reduction of \(r\) therefore adds \(I\ln10/(2\pi)=14.7\) µA to \(F\), or about 42 mV if \(g\) stays near \(g_0\). The highest potential in the network was 89 mV. This value belongs to a spot at mid-width on the 25 nm mesh, which acts as a spot of radius about 5 nm, a fifth of the spacing. A smaller spot would have a higher potential, and a spot at a side edge, whose current spreads into a half-plane only, would reach about twice this value.

The model requires \(V<V_{ov}\) everywhere, since the electron layer vanishes at \(V=V_{ov}\). There \(F\) reaches its largest value, \(g_0V_{ov}/2=173\) µA. At 89 mV it is only about 29 µA, so nearly ten further tenfold reductions in size would be needed to reach the limit. Even a spot of atomic dimensions would stay below this limit according to the formula. The assumption that \(g\) does not depend on the field fails long before that, however. At \(r=5\) nm the field \(J/g\) is already about 4 mV/nm, close to the critical field of 5 mV/nm introduced below. With the saturation velocity used there, the sheet can carry at most \(CV_{ov}v_{sat}\approx1.7\) µA/nm, which \(I/(2\pi r)\) exceeds for \(r<3.7\) nm. Within a few nanometres of the spot the formula gives no reliable potential, and the 89 mV is itself only a rough size.

## Comparing the estimate with the exact solution

| Quantity | Scaling estimate | Sheet model |
|---|---:|---:|
| Distance from source | 250 nm | 250 nm |
| Potential scale at \(x_0\) | 21.7 mV | 22.0 mV |
| Highest potential, 25 nm mesh | not resolved | 89 mV |

The estimate gets the position right even though its potential is a factor of four below the highest value on the 25 nm mesh, and would be further below for a smaller spot. The position depends on a balance between two sides, and the value of \(F\) at the spot cancels from it. The potential has no such cancellation. The small difference in the second row is the effect of the conductance falling with \(V\); the large one in the third comes mainly from the crowding of current toward a point.

The limits behave as they should. When \(x_0\to0\) the drain current vanishes, when \(x_0\to L\) the source current vanishes, and a central spot divides the current equally.

## What moves the answer

Each effect below is taken alone, with the rest of the model held fixed. The first four corrections keep the readings at 30 and 10 µA and ask where the spot then lies.

### Series resistance

Suppose a resistance \(R_e=200\ \Omega\) lies between each end of the channel and its grounded terminal. The channel ends then sit at \(V_s=I_sR_e=6.0\) mV and \(V_d=I_dR_e=2.0\) mV. Solving the general result for the position gives

\[
x_0=L\,\frac{I_d-(W/L)\left[F(V_s)-F(V_d)\right]}{I_s+I_d}.
\]

Here \(F(V_s)-F(V_d)=2.066-0.690=1.376\) µA and \(W/L=1\), so

\[
x_0=1000\ \text{nm}\times\frac{10-1.376}{40}=215.6\ \text{nm}.
\]

The shift is 34 nm toward the source. For small potentials \(F\approx g_0V\), and with \(f=I_d/I\) the formula becomes

\[
\frac{x_0}{L}\approx f-(1-2f)\frac{R_e}{R}.
\]

The shift vanishes for a central spot. For the same width and the same readings it is 34 nm at any channel length, so it becomes a larger fraction of the length as the channel gets shorter. For \(L=100\) nm at the same width, \(R\) falls to about 290 Ω and \(R_e/R\) rises to 0.69. The formula then gives \(0.25-0.35<0\): under these conditions no spot within the channel could produce a 3:1 division. The simple ratio would still return a quarter, and it would be wrong.

### Unequal terminal voltages

If the drain sits 1.0 mV above the source and there is no series resistance, \(F(V_s)=0\) and \(F(V_d)=0.345\) µA. The position becomes \(1000\times10.345/40=258.6\) nm. The raised drain draws less current, which makes the spot look closer to the source than it is. An offset of one millivolt matters because the spot itself raises the channel potential by only tens of millivolts.

### A channel that is not uniform

Let the conductance be \(h(x)g(V)\), so that \(\mathbf J=-h\nabla F\). The same use of Green's identity works if the weight satisfies \(d(h\,dw/dx)/dx=0\), with \(w(0)=0\) and \(w(L)=1\). Integrating twice,

\[
w(x)=\frac{\int_0^x dx'/h(x')}{\int_0^L dx'/h(x')},\qquad \frac{I_d}{I}=w(x_0)
\]

for equal contact potentials. The current ratio therefore measures a fraction of the channel's resistance, which equals a fraction of its length when the channel is uniform.

Suppose the 50 nm at each end has doubled sheet resistance. The channel then counts as \(1000+2\times50=1100\) nm of ordinary channel. A quarter of that is 275 nm, of which the first 50 nm of real length uses up 100 nm. The spot lies at \(50+175=225\) nm.

### Tunnelling through the intact oxide

A uniform leakage \(I_t\) has its mean position at \(L/2\), so by the result for distributed current half of it goes to each contact. Taking 1 A/cm² as a rough size, the total is 0.010 µA. Subtracting half from each reading gives \(x_0=1000\times9.995/39.990=249.94\) nm, a negligible change.

### Velocity saturation, heating and meter error

For the remaining effects it is easier to put the spot at 250 nm and ask where the simple formula would place it.

At high field the electron velocity saturates. A simple model divides \(g\) by \(1+E/E_c\), where \(E\) is the magnitude of the field along the channel and \(E_c=v_{sat}/\mu\). With \(v_{sat}=10^7\) cm/s, \(E_c=0.05\) MV/cm, which is 5 mV/nm. On the source side of a strip, \(I_s(1+E/E_c)=WgE\) with \(E=dV/dx\). Integrating to the spot, and doing the same on the drain side,

\[
I_s\left(x_0+\frac{V_0}{E_c}\right)=WF(V_0)=I_d\left(L-x_0+\frac{V_0}{E_c}\right).
\]

Each path is lengthened by \(V_0/E_c\approx22.0/5=4.4\) nm. The apparent fraction is \(254.4/1008.8\), or 252.2 nm. The two-dimensional network, which includes the stronger field near the spot as far as its 12.5 nm mesh resolves it, gave about 253 nm for a spot at mid-width. Once \(g\) depends on the field, \(y_0\) no longer drops out: a spot at a side edge, where the field is stronger, appears near 255 nm.

The gate supplies \(1.4\ \text{V}\times40\ \text{µA}=56\) µW. If all of it is released at the spot and spreads through a silicon half-space of conductivity \(k=100\) W/(m K), the temperature rise is \(P/(2\pi kr)\), or 0.89 K at 100 nm. With a mobility varying as \(T^{-3/2}\) around 300 K, the apparent position moves by only about 0.2 nm. This is a rough size, since ordinary heat diffusion is doubtful at such short distances in silicon. It also counts only the change of mobility. The same heat leaves the source edge about 0.15 K warmer on average than the drain edge. A thermopower difference of order 0.1 mV/K between channel and contact regions then acts as a terminal offset of about 0.015 mV, worth a further 0.1 nm or so.

For meter errors, differentiate \(f=I_d/(I_s+I_d)\):

\[
df=\frac{I_s\,dI_d-I_d\,dI_s}{I^2}=f(1-f)\left(\frac{dI_d}{I_d}-\frac{dI_s}{I_s}\right).
\]

A drain reading 1% too high gives \(0.25\times0.75\times0.01=0.0019\), and the apparent position is 251.9 nm. An equal percentage error in both readings cancels.

## The model beside a real transistor

The oxide thickness, mobility and series resistance are rough typical values for silicon transistors with thin SiO\(_2\) gates. The model uses the capacitance of the oxide alone and a constant depletion charge. In a real device the electron layer has a finite depth, which lowers the capacitance, and the depletion charge grows with \(V\). Both change the channel conductance, and with it the sizes of the corrections, but not the simple ratio for a uniform channel with equal end potentials. The channel, at 1000 nm, is long compared with modern logic devices and closer to a test structure. Currents through real breakdown spots vary over a wide range, and 40 µA is a chosen value. Of the effects estimated above, series resistance and resistive channel ends move the position most: by 34 nm and 25 nm for the values assumed here. A quarter of the channel length is thus the answer for a uniform channel with equal potentials at its two ends. For this channel and these readings, quoting it to better than several per cent of the channel length requires knowing the series resistance, the terminal offset and the resistance profile. The numerical output below lists the values used.

## Numbers as computed

```
INPUTS
channel length = 1000 nm
channel width = 1000 nm
oxide thickness = 2.0 nm
oxide relative permittivity = 3.9
mobility = 200 cm2/Vs
gate overdrive = 1.0 V
gate voltage = 1.4 V
source current = 30.0 uA
drain current = 10.0 uA
RESULT AND CHANNEL
total spot current = 40.0 uA
fraction of length from source = 0.2500
spot distance from source = 250.0 nm
network source current, spot at L/4 = 30.0000 uA
network drain current, spot at L/4 = 10.0000 uA
oxide capacitance = 1.727 uF/cm2
sheet conductance at V=0 = 345.3 uS
channel resistance at V=0 = 2896 ohm
potential scale from width-averaged F = 22.0 mV
highest node potential, 25 nm mesh = 89 mV
CORRECTED POSITION FOR THE SAME 30 AND 10 uA READINGS
series resistance at each contact = 200 ohm
source contact potential = 6.0 mV
drain contact potential = 2.0 mV
position with series resistance = 215.6 nm
drain offset = 1.0 mV
position with drain offset alone = 258.6 nm
length of each doubled-resistance end = 50 nm
position with resistive ends = 225.0 nm
tunnelling current density = 1.0 A/cm2
total tunnelling current = 0.010 uA
position with tunnelling removed = 249.94 nm
APPARENT POSITION OF A SPOT TRULY AT 250 nm
saturation velocity = 1.0e+07 cm/s
critical field = 0.050 MV/cm
apparent position, velocity saturation = 252.9 nm
silicon thermal conductivity = 100 W/(m K)
device temperature = 300 K
gate power = 56.0 uW
temperature rise 100 nm from spot = 0.89 K
apparent position, spot heating = 250.18 nm
apparent position, drain meter 1% high = 251.9 nm
```
